# Energy costs of two gas-phase decomposition channels of silane

## The exercise

In silicon deposition from silane, the gas may decompose before it reaches the wafer. Consider two channels:

$$\mathrm{SiH_4\to SiH_2(singlet)+H_2},\qquad \mathrm{SiH_4\to SiH_3+H}.$$

Their energy costs at 0 K are

$$D_{\rm mol}=E_0(\mathrm{SiH_2})+E_0(\mathrm{H_2})-E_0(\mathrm{SiH_4}),$$

$$D_{\rm rad}=E_0(\mathrm{SiH_3})+E_0(\mathrm{H})-E_0(\mathrm{SiH_4}).$$

Here $E_0$ is the energy of an isolated species in its vibrational ground state, so a positive $D$ means that energy must be supplied.

1. Find the geometries and zero-point energies.
2. Find electronic energies that include correlation.
3. Show that $D_{\rm mol}<D_{\rm rad}$.
4. Explain the order by bond energies, and judge whether the neglected effects could reverse it.

Work in the Born-Oppenheimer approximation, with atomic units in the algebra ($\hbar=m_e=e=1$). Use natural average masses. DZ denotes the def2-SVP basis and TZ the larger def2-TZVP basis. Closed shells have restricted orbitals, open shells unrestricted ones. The silicon 1s, 2s and 2p orbitals stay doubly occupied in the correlated calculations.

## Hints

**Hint 1.** Symmetry leaves one or two geometrical parameters per molecule. The second derivatives of the energy at the minimum give the vibrational frequencies.

**Hint 2.** The difference between a good and a cheap correlation method may vary less with the basis than either energy does.

**Hint 3.** Subtract the two costs before looking at numbers. Silane drops out.

**Hint 4.** Count electron pairs on each side of both reactions.

## Full solution

### 1. Geometry and zero-point energy

Let $p_a$ be the symmetry parameters and $X_i(p)$ the Cartesian coordinates. The chain rule gives the condition for a minimum within the chosen symmetry:

$$\frac{\partial E}{\partial p_a}=\sum_i\frac{\partial E}{\partial X_i}\frac{\partial X_i}{\partial p_a}=0.$$

This also removes the remaining forces. For an electronic state that keeps the symmetry, the force pattern is unchanged by every symmetry operation, so it has no component along a symmetry-breaking displacement. The equation above removes the symmetric components.

Hartree-Fock/DZ gives these structures:

| Species | Bond length (angstrom) | H-Si-H angle (degrees) |
|---|---:|---:|
| SiH4 | 1.481 | tetrahedral |
| SiH3 | 1.481 | 111.0 |
| SiH2, singlet | 1.515 | 93.5 |
| H2 | 0.747 | none |

The last digits depend on the basis. In Hartree-Fock/TZ the bond is shorter by about 0.011 angstrom in H2 and 0.004 angstrom in SiH2.

For small displacements $x_i$, the energy is $E=E_{\min}+\frac12\sum_{ij}H_{ij}x_ix_j$, with $H_{ij}=\partial^2E/\partial X_i\partial X_j$. Newton's equation is

$$m_i\ddot x_i=-\sum_jH_{ij}x_j.$$

Put $y_i=\sqrt{m_i}\,x_i$ and divide by $\sqrt{m_i}$:

$$\ddot y_i=-\sum_jW_{ij}y_j,\qquad W_{ij}=\frac{H_{ij}}{\sqrt{m_im_j}}.$$

A solution $y_i=u_i\cos\omega t$ requires $Wu=\omega^2u$. Translations and rotations have zero frequency and are removed. Each remaining mode is a harmonic oscillator with ground energy $\omega/2$, hence

$$E_{\rm ZP}=\frac12\sum_k\omega_k.$$

The sum has nine terms for SiH4, six for SiH3, three for SiH2 and one for H2. The hydrogen atom has none.

The breathing mode of silane gives an independent test. All four Si-H lengths change by the same $s$. The four hydrogen momenta add to zero, so silicon stays at rest. The kinetic energy is $\frac12(4m_{\rm H})\dot s^2$ and the potential energy is $\frac12ks^2$, with $k=d^2E/dr^2$. Therefore

$$4m_{\rm H}\ddot s=-ks,\qquad \omega^2=\frac{k}{4m_{\rm H}}.$$

Energies at three bond lengths give a quantum of 0.2916 eV, and the analytic Hessian gives the same value.

The zero-point energies are 0.898 eV for SiH4, 0.613 eV for SiH3, 0.338 eV for SiH2 and 0.285 eV for H2. The reaction changes are

$$\Delta E_{\rm ZP,mol}=0.338+0.285-0.898\simeq-0.276\ \mathrm{eV},$$

$$\Delta E_{\rm ZP,rad}=0.613+0-0.898=-0.285\ \mathrm{eV}.$$

The first value comes from unrounded terms. Both are negative, and fewer vibrations remain: four in the molecular channel and six in the radical channel, against nine in silane. The molecular channel loses more modes, but the stiff H2 stretch alone returns 0.285 eV, which brings the two changes close together. Zero-point motion therefore lowers both costs but hardly changes their difference. In Hartree-Fock/TZ the zero-point energy of SiH2 is about 0.003 eV lower and that of H2 is the same to the digits shown; SiH4 and SiH3 were not compared.

### 2. Correlated electronic energies

Hartree-Fock uses one determinant $\Phi_0$. Each electron feels the average field of the others, and the energy lowering due to their detailed mutual avoidance is missing. Second-order perturbation theory, MP2, adds

$$E^{(2)}=\frac14\sum_{ijab}\frac{|\langle ij||ab\rangle|^2}{\varepsilon_i+\varepsilon_j-\varepsilon_a-\varepsilon_b}.$$

Here $i,j$ are occupied spin orbitals, $a,b$ are empty ones, $\varepsilon$ are orbital energies, and the numerator contains the antisymmetrized Coulomb integral. The factor $1/4$ removes the double counting of $ij$ and $ji$, and of $ab$ and $ba$. With empty levels above occupied ones, the denominator is negative.

CCSD instead writes the wavefunction as $e^T\Phi_0$, where $T=T_1+T_2$ creates single and double excitations. The amplitudes and energy follow from

$$\langle\Phi_\mu|e^{-T}He^T|\Phi_0\rangle=0,\qquad E=\langle\Phi_0|e^{-T}He^T|\Phi_0\rangle,$$

where $\Phi_\mu$ runs over singly and doubly excited determinants. CCSD(T) adds a perturbative estimate of connected triple excitations.

To save work in the larger basis, define $\delta=E_{\rm CCSD(T)}-E_{\rm MP2}$. By definition,

$$E_{\rm CCSD(T)}^{\rm TZ}=E_{\rm MP2}^{\rm TZ}+\delta^{\rm TZ}.$$

Replacing $\delta^{\rm TZ}$ by $\delta^{\rm DZ}$ gives the composite energy

$$E=E_{\rm MP2}^{\rm TZ}+E_{\rm CCSD(T)}^{\rm DZ}-E_{\rm MP2}^{\rm DZ}.$$

This replacement is the sole approximation in passing from direct CCSD(T)/TZ to the composite. For H there is one electron and no correlation. For H2 there are no triple excitations, and single and double excitations reach every two-electron determinant, so CCSD equals full configuration interaction in the same basis.

The electronic reaction energies, in eV, are:

| Contribution | Molecular | Radical |
|---|---:|---:|
| Hartree-Fock/TZ | 2.703 | 3.298 |
| MP2/TZ | 2.731 | 3.945 |
| $\delta$ in DZ | -0.154 | 0.123 |
| Composite | 2.577 | 4.068 |

The last row is the sum of the two rows above it:

$$2.731-0.154=2.577,\qquad3.945+0.123=4.068.$$

From Hartree-Fock to the composite, the molecular cost changes by $2.577-2.703=-0.126$ eV, and the radical cost by $4.068-3.298=+0.770$ eV. Pair counting gives a plausible reading. Silane has four valence electron pairs. SiH2 has two bonds and a lone pair, and H2 has one bond, so the molecular channel keeps four pairs. SiH3 has three pairs and one unpaired electron, while H has one electron. The radical channel loses a pair and the correlation energy within it. Hartree-Fock misses that energy, so it makes this channel too cheap relative to the composite.

Two comparisons probe the correlation treatment. In a minimal basis, CCSD(T) differs from full configuration interaction of the valence electrons by -0.0024 eV for the molecular channel and by less than 0.0001 eV for the radical channel. This tests the truncation of excitations in a very small basis; it says nothing about basis size. For the molecular channel, direct CCSD(T)/TZ gives 2.594 eV, so the composite is lower by 0.017 eV. For the radical channel the direct value is 4.061 eV, so the composite is higher by 0.007 eV.

### 3. The two costs

Since $E_0=E+E_{\rm ZP}$ for every species, the same addition holds for reaction changes:

$$D_{\rm mol}=2.577-0.276=2.301\ \mathrm{eV},$$

$$D_{\rm rad}=4.068-0.285=3.783\ \mathrm{eV}.$$

These correspond to 222 and 365 kJ/mol. The difference is

$$D_{\rm rad}-D_{\rm mol}=3.783-2.301=1.482\ \mathrm{eV}>0.$$

At this level of theory, singlet silylene plus molecular hydrogen is therefore the cheaper pair of products. Hartree-Fock/TZ already has this order, with an electronic gap of $3.298-2.703=0.595$ eV. Correlation enlarges the electronic gap to $4.068-2.577=1.491$ eV.

### 4. Why the molecular channel costs less

Subtract the definitions:

$$\begin{aligned}D_{\rm rad}-D_{\rm mol}={}&[E_0(\mathrm{SiH_3})+E_0(\mathrm H)-E_0(\mathrm{SiH_4})]\\&-[E_0(\mathrm{SiH_2})+E_0(\mathrm{H_2})-E_0(\mathrm{SiH_4})]\\={}&E_0(\mathrm{SiH_3})+E_0(\mathrm H)\\&-E_0(\mathrm{SiH_2})-E_0(\mathrm{H_2}).\end{aligned}$$

Add and subtract $E_0(\mathrm H)$ and group the terms:

$$\begin{aligned}D_{\rm rad}-D_{\rm mol}={}&[2E_0(\mathrm H)-E_0(\mathrm{H_2})]\\&-[E_0(\mathrm{SiH_2})+E_0(\mathrm H)-E_0(\mathrm{SiH_3})].\end{aligned}$$

The first bracket is the H-H bond energy. The second is the energy needed to remove a hydrogen atom from SiH3. Thus

$$D_{\rm rad}-D_{\rm mol}=D_0(\mathrm{H{-}H})-D_0(\mathrm{H_2Si{-}H}).$$

The numbers are $4.310-2.828=1.482$ eV. In this energy balance, both channels pay 3.783 eV for the first Si-H bond. The molecular channel pays 2.828 eV more for a second bond and recovers 4.310 eV by forming H2. This is bookkeeping between end states and does not describe the path of the atoms. The order would reverse if removing hydrogen from SiH3 cost more than the H-H bond returns.

### 5. Size of the neglected effects

For the basis error, assume that the correlation energy follows $E_X=E_\infty+AX^{-3}$, with $X=2$ for DZ and $X=3$ for TZ. Then

$$E_3-E_2=A\left(\frac1{27}-\frac18\right)=-\frac{19A}{216},$$

so $A=-\frac{216}{19}(E_3-E_2)$, and

$$E_\infty-E_3=-\frac{A}{27}=\frac{8}{19}(E_3-E_2).$$

Applied to the correlation part of the MP2 reaction energies, this shifts the molecular cost by -0.016 eV and the radical cost by 0.021 eV. The gap would change by $0.021-(-0.016)=0.037$ eV. The cubic law is a poor guide here, because DZ and TZ both give hydrogen a single p shell and do not form the regular sequence it assumes. Going from TZ to the larger def2-QZVPP basis raises the MP2 costs by about 0.055 eV (molecular) and 0.132 eV (radical). The extrapolation thus has the wrong sign for the first and is much too small for the second. The MP2 gap grows by about 0.077 eV, while the Hartree-Fock costs move by about 0.005 eV or less.

The other estimated effects on the gap are:

- The composite errors of the two channels, -0.017 eV (molecular) and 0.007 eV (radical), have opposite signs and change the gap by 0.024 eV.
- Correlation changes the zero-point energies. Scaling them by the MP2-to-Hartree-Fock ratio of stretching frequencies shifts the costs by 0.0082 eV (molecular) and 0.0040 eV (radical), a difference of 0.004 eV. This is a rough estimate, because the bending modes need not follow the same ratio.
- Scalar relativity, at Hartree-Fock level in DZ, shifts the costs by -0.0169 eV and -0.0036 eV, a difference of 0.013 eV. The DZ basis is contracted for the non-relativistic atom and no other basis was tried, so these values give only the scale of the effect.
- MP2 relaxation of the bond lengths in SiH4 and H2 amounts to 0.0007 eV in total. Silane drops out of the gap, and SiH3 and SiH2 were not relaxed, so this only indicates the scale.

With 0.077 eV for the basis, the magnitudes add to about 0.12 eV, far below 1.482 eV. The numerical output gives 0.073 eV because it uses the cubic extrapolation and counts only the molecular composite error. This sum is an estimate and not an error bound. The H-H bond shows why: its real energy is roughly 4.5 eV, against 4.310 eV here, a shortfall of about 0.2 eV. If that bond alone were corrected, the gap would grow by this amount. Errors in the Si-H bonds also enter, so the corrected gap cannot be inferred from H2 alone. With MP2 energies in def2-QZVPP and $\delta$ taken in TZ, the costs at 0 K become about 2.37 and 3.91 eV, and the gap 1.54 eV. The order has a wide margin, but even the first decimal of each cost is uncertain. The further decimals only let the arithmetic be followed. The basis error beyond def2-QZVPP, core correlation, anharmonicity and tunnelling of the SiH3 umbrella motion have not been sized.

## Variation 1: triplet silylene

**Question.** Does the molecular channel remain cheaper if SiH2 is formed in its triplet state?

**Solution.** The relaxed triplet has a bond length of 1.476 angstrom and an angle of 118.3 degrees. Its CCSD(T)/DZ electronic energy lies 0.786 eV above the singlet. In the larger TZ basis the splitting is 0.850 eV, so the DZ value used below is uncertain by at least 0.06 eV, which is small beside the margin found. Adding this splitting to the composite energy gives

$$2.577+0.786=3.363\ \mathrm{eV},$$

still 0.705 eV below the electronic radical cost of 4.068 eV.

The triplet zero-point energy $z$ was not computed, but the value needed to reverse the order can be found. With vibrations included, the triplet channel costs

$$3.363+z+0.285-0.898=2.750\ \mathrm{eV}+z.$$

It would reach 3.783 eV at $z=1.033$ eV, about three times the zero-point energy of singlet SiH2. Such a value is implausible for the same three atoms. Forming the singlet therefore widens the gap, but the order does not depend on it at this level.

The splitting also helps to explain the weak second bond. Removing H from SiH3 costs 2.828 eV, which is $3.783-2.828=0.955$ eV less than removing the first H from silane. If the product were left in the triplet state, the second removal would cost about $2.828+0.786=3.614$ eV, without the change in zero-point energy. Most of the weakening is thus accounted for by the energy gained when the two nonbonding electrons pair in the singlet.

## Variation 2: deposition conditions

**Question.** Does the order survive at 900 K and 0.5 Torr, roughly typical of low-pressure deposition from silane?

**Solution.** For $N$ independent molecules the partition function is $Q=q^N/N!$. Measure $q$ from the ground level and add $NE_0$ separately. With $\ln N!\simeq N\ln N-N$,

$$F=NE_0-kT\ln Q=NE_0-NkT\left(\ln\frac qN+1\right).$$

Since $G=F+pV$ and $pV=NkT$, the last term cancels:

$$\frac GN=E_0-kT\ln\frac qN.$$

Translation in one dimension gives

$$\frac{L}{2\pi}\int_{-\infty}^{\infty}e^{-P^2/(2mkT)}\,dP=\frac L\lambda,\qquad\lambda=\sqrt{\frac{2\pi}{mkT}}.$$

Three dimensions give $V/\lambda^3$, and $V/N=kT/p$. Hence, per molecule,

$$G=E_0-kT\ln\left[\frac{kT}{p\lambda^3}\,q_{\rm rot}q_{\rm vib}g\right].$$

The spin degeneracy $g$ is 2 for H and SiH3, and 1 for the others. A geometric series for each oscillator gives $q_{\rm vib}=\prod_k(1-e^{-\omega_k/kT})^{-1}$. For H2, with moment of inertia $I$, replacing the rotational sum by an integral gives

$$q_{\rm rot}=\frac12\int_0^\infty(2J+1)e^{-J(J+1)/(2IkT)}\,dJ=IkT,$$

where $1/2$ accounts for identical nuclei. At 900 K the integral lies about 3% below the sum over levels, which leaves the molecular free energy below too high by about 0.0025 eV. For a nonlinear molecule, the orientations contribute $8\pi^2$ and the three angular momenta are Gaussian:

$$q_{\rm rot}=\frac{8\pi^2}{\sigma(2\pi)^3}\prod_{a=1}^3\sqrt{2\pi I_akT}=\frac{\sqrt\pi}{\sigma}\prod_{a=1}^3\sqrt{2I_akT}.$$

The symmetry number $\sigma$ is 12 for SiH4, 3 for SiH3 and 2 for SiH2. For the hydrogen atom $q_{\rm rot}=q_{\rm vib}=1$.

With every species at the same reference pressure of 0.5 Torr,

$$\Delta G_{\rm mol}=0.515\ \mathrm{eV},\qquad\Delta G_{\rm rad}=2.035\ \mathrm{eV}.$$

The gap is 1.520 eV, close to its value at 0 K. Both free energies inherit the basis error of the 0 K costs, about 0.1 eV. Relative to the 0 K costs, the channels fall by $2.301-0.515=1.786$ eV and $3.783-2.035=1.748$ eV. Both turn one molecule into two particles and gain translational freedom. For the same reason, changing the common pressure from $p$ to $p'$ adds $kT\ln(p'/p)$ to both values and leaves the gap unchanged.

A positive $\Delta G$ does not forbid decomposition. For the molecular channel at actual partial pressures,

$$\Delta\mu=\Delta G_{\rm mol}+kT\ln\frac{p_{\rm SiH_2}p_{\rm H_2}}{p_{\rm SiH_4}p},$$

which is negative when the products are sufficiently dilute.

**Reading the result in a reactor.** The calculation compares free gas species and gives no rates. For ground-state silane, each 0 K cost is a lower limit to the energy needed to complete that channel; a barrier may add to it. A real wafer breaks the assumption of free products. If the surface binds the fragments with energies $B$, the gap becomes

$$1.482\ \mathrm{eV}-B(\mathrm{SiH_3})-B(\mathrm H)+B(\mathrm{SiH_2})+B(\mathrm{H_2}).$$

Binding can therefore shift the balance by electronvolts when the fragments form bonds to silicon, and it reverses the order if SiH3 and H together gain over 1.482 eV more than SiH2 and H2. The gas-phase order should not be carried over to adsorption on a growing film. The numerical output below lists the main calculated values.

## Calculated quantities

```
SiH4 bond length: 1.4813 angstrom
SiH3 bond length: 1.4811 angstrom
SiH3 H-Si-H angle: 111.0 degree
SiH2 bond length: 1.5151 angstrom
SiH2 H-Si-H angle: 93.5 degree
SiH2_triplet bond length: 1.4762 angstrom
SiH2_triplet H-Si-H angle: 118.3 degree
H2 bond length: 0.7469 angstrom
SiH4 zero-point energy: 0.898 eV
SiH3 zero-point energy: 0.613 eV
SiH2 zero-point energy: 0.338 eV
H2 zero-point energy: 0.285 eV
SiH4 breathing quantum, energy differences: 0.2916 eV
SiH4 breathing quantum, Hessian: 0.2916 eV
SiH3 spin square (pure doublet 0.75): 0.7541 hbar^2
mol HF/TZ electronic: 2.703 eV
mol MP2/TZ electronic: 2.731 eV
mol CCSD(T)-MP2 correction, DZ: -0.154 eV
mol composite electronic: 2.577 eV
mol zero-point change: -0.276 eV
mol final cost at 0 K: 2.301 eV
mol final cost at 0 K: 222.0 kJ/mol
rad HF/TZ electronic: 3.298 eV
rad MP2/TZ electronic: 3.945 eV
rad CCSD(T)-MP2 correction, DZ: 0.123 eV
rad composite electronic: 4.068 eV
rad zero-point change: -0.285 eV
rad final cost at 0 K: 3.783 eV
rad final cost at 0 K: 365.0 kJ/mol
gap rad - mol at 0 K: 1.482 eV
H-H bond energy at 0 K: 4.310 eV
H2Si-H bond energy at 0 K: 2.828 eV
triplet above singlet SiH2, CCSD(T)/DZ electronic: 0.786 eV
mol CCSD(T) minus full CI, minimal basis: -0.0024 eV
rad CCSD(T) minus full CI, minimal basis: -0.0000 eV
mol direct CCSD(T)/TZ electronic: 2.594 eV
mol composite minus direct: -0.017 eV
mol basis extrapolation shift: -0.016 eV
mol correlation shift of ZPE: 0.0082 eV
mol scalar relativity shift: -0.0169 eV
rad basis extrapolation shift: 0.021 eV
rad correlation shift of ZPE: 0.0040 eV
rad scalar relativity shift: -0.0036 eV
MP2 bond relaxation, SiH4 + H2: 0.0007 eV
sum of sized effects on gap: 0.073 eV
deposition conditions: 900 K, 0.5 Torr
mol free energy change: 0.515 eV
rad free energy change: 2.035 eV
```
